Binding energy of a hydrogenic donor on an impenetrable planar barrier

**Question**

I am stuck on an exercise about charged impurities at the edge of a transistor channel. A hydrogenic donor sits on an impenetrable plane, and the electron can move only on one side of it. The effective mass is isotropic and image charges are neglected. I have to show that the binding energy is one quarter of the bulk value.

My attempt was to take the bulk ground state e^(−r/a) and keep the half on the allowed side. The energy integral and the normalization integral are then both halved, so the energy comes out unchanged. Where does a quarter come from, and how do I know that no lower state exists? I would also like to know whether the result means anything for a real channel, say GaAs against AlGaAs.

**Answer**

Your half-function breaks the boundary condition. An impenetrable wall requires ψ = 0 on the plane, whereas e^(−r/a) is nonzero there and largest at the donor itself. What it does have on the plane is zero slope along the normal, so you solved the problem for a different kind of wall.

**Setting up**

Let the electron occupy z > 0, with the donor at the origin. Assume flat bands and a single isolated donor. With ε the permittivity of the semiconductor, the Hamiltonian is

H = −(ħ²/2m)∇² − e²/(4πεr).

Measure lengths in the effective Bohr radius and energies in the effective Rydberg:

a* = 4πεħ²/(me²),  Ry* = ħ²/(2ma*²).

The kinetic prefactor becomes 1. The potential prefactor is e²/(4πεa*) = ħ²/(ma*²) = 2 Ry*, so

H = −∇² − 2/r.

Binding energy is the lowest energy of a free electron minus the lowest level with the donor. The wall does not move the first of these. Without the donor, sin(kz) vanishes on the wall and has energy k², which can be as small as we like. Bulk and half-space energies are therefore both counted from the conduction-band edge, E = 0.

For the bulk state χ = e^(−r),

∇²χ = χ″ + (2/r)χ′ = (1 − 2/r)χ,

so Hχ = −χ + (2/r)χ − (2/r)χ = −χ. The bulk level is −1.

**A state that respects the wall**

We need a solution of the same differential equation that vanishes at z = 0. Try the upper half of a 2p orbital pointing along z:

φ = z g,  g = e^(−r/2).

The product rule gives ∇²(zg) = z∇²g + 2∂g/∂z, because ∇²z = 0. The two pieces are

∇²g = g″ + (2/r)g′ = (1/4 − 1/r)g,

2∂g/∂z = 2(−1/2)(z/r)g = −(z/r)g.

Adding them,

∇²φ = (1/4 − 2/r)φ,

and therefore

Hφ = −φ/4 + (2/r)φ − (2/r)φ = −φ/4.

So there is an allowed state at −1/4.

**Why nothing lies lower**

Take any smooth real trial function u that vanishes on the wall and beyond some large distance. Real functions suffice because H is real: the real and imaginary parts of a complex function contribute separately to the energy. Since φ has no zero inside the half-space, we can write u = φf. On the wall u and φ both vanish in proportion to z, so f stays finite there. Then

|∇u|² = f²|∇φ|² + 2φf ∇φ·∇f + φ²|∇f|²
= ∇φ·∇(φf²) + φ²|∇f|².

Integrate the first term by parts. The surface term contains φf², which is zero on the wall and at large distance. What remains is

∫∇φ·∇(φf²) = −∫φf²∇²φ = −∫(1/4 − 2/r)u².

Move the Coulomb term to the left:

∫(|∇u|² − 2u²/r) = −(1/4)∫u² + ∫φ²|∇f|².

The left side is the energy integral of u. The last term cannot be negative, so the average energy of u is at least −1/4. The state φ, for which f is constant, attains that value. Smooth functions of this kind approximate any allowed bound state as closely as we wish, so the restriction to them loses nothing.

The same argument over all space, with χ in place of φ, shows that −1 is the lowest bulk level. Hence

E_b(wall) = Ry*/4 = E_b(bulk)/4.

There is a quick way to see the same thing. Continue a half-space solution to z < 0 as an odd function. Its value and slope join smoothly, and it solves the bulk problem. The wall therefore selects the bulk states that are odd in z. The bulk levels are −1/n², the n = 1 state is even, and the lowest odd state has n = 2.

As a separate check, I diagonalized H on a grid in cylindrical coordinates without supplying any hydrogen functions. The levels were −1.0018 Ry* in the bulk and −0.2500 Ry* with the wall, a ratio of 0.2496. The bulk value is 0.18% too deep relative to the exact −1, which is discretization error.

**Where the electron sits**

Write z = rμ, where μ is the cosine of the angle from the normal. The normalization integral is

∫φ² = 2π ∫₀¹μ²dμ ∫₀^∞ r⁴e^(−r)dr = 2π · (1/3) · 24 = 16π.

The averages follow in the same way:

⟨1/r⟩ = (2π/3)(6)/(16π) = 1/4,
⟨1/z⟩ = (2π/2)(6)/(16π) = 3/8,
⟨r⟩ = (2π/3)(120)/(16π) = 5,
⟨z⟩ = (2π/4)(120)/(16π) = 15/4.

The potential energy is −2⟨1/r⟩ = −1/2, which leaves +1/4 for the kinetic energy. In the bulk ground state ⟨1/r⟩ = 1, and the two are −2 and +1. The donor's charge is as strong as before, but the wall keeps the electron away from the place where the attraction is greatest.

**Moving the donor off the wall**

If the donor lies a small distance d inside the channel, the attraction becomes −2/|r − d|, where d points along z. To first order in d this changes the potential by −2d z/r³. With

⟨z/r³⟩ = 2π ∫₀¹μ³dμ ∫₀^∞ r²e^(−r)dr /(16π) = 2π · (1/4) · 2/(16π) = 1/16,

the level shifts by −d/8, and the binding energy rises to about 1/4 + d/8. Far from the wall it must approach 1, because the bulk state is then exponentially small at the plane.

**Numbers for GaAs**

Take rough values for GaAs against AlGaAs: m = 0.067 m₀, relative permittivity 12.9 in the channel and 12.0 in the barrier, and a barrier height of 0.24 eV. These are inputs chosen for illustration, and digits beyond the second are kept below only so that small changes can be compared. The mass and the channel permittivity give

a* = 10.19 nm,  Ry* = 5.478 meV,

E_b(wall) = 5.478/4 = 1.369 meV (2.194 × 10⁻²² J).

The mean distance from the wall is 3.75 × 10.19 = 38.2 nm. This is a large and weakly bound state, so each assumption needs a look. Below I relax them one at a time and keep the others; the changes should not simply be added.

*Donor position.* At 2 nm from the wall, d = 2/10.19 = 0.196. The formula above gives an increase of 0.196 × 5.478/8 = 0.13 meV, hence 1.50 meV. Diagonalization gives 1.53 meV. At 10 nm it gives 3.33 meV, so "on the barrier" has to mean within a small fraction of a*.

*Image charges.* Let a charge q in the channel be at distance r₁ from the field point, and its mirror point at r₂. The potential is

channel: (q/4πε)(1/r₁ + Q/r₂),  barrier: 2q/[4π(ε + ε_b)r₁].

On the plane r₁ = r₂, and the normal derivatives of 1/r₁ and 1/r₂ are opposite. Continuity of the potential requires 1 + Q = 2ε/(ε + ε_b). Continuity of the normal displacement requires 1 − Q = 2ε_b/(ε + ε_b). Both hold for

Q = (ε − ε_b)/(ε + ε_b) = 0.0361.

The image of a donor on the plane coincides with the donor, so its attraction is multiplied by 1 + Q. The electron is repelled by its own image at distance 2z. That energy carries a factor 1/2, because the image builds up along with the charge: (1/2)(2Q/2z) = Q/(2z). The first-order shift of the level is

ΔE = −2Q⟨1/r⟩ + (Q/2)⟨1/z⟩ = −Q/2 + 3Q/16 = −5Q/16,

or −0.062 meV. The binding energy becomes 1.43 meV, about 5% above the quarter value. An oxide of much lower permittivity has a larger Q, and this first-order estimate should not be trusted there.

*Finite barrier.* The wave function of an electron near the band edge decays in the barrier over a*√(Ry*/V₀) = 10.19 × √(5.478/240) = 1.54 nm, if the barrier is given the channel mass. With equal mass and the same donor potential on both sides, diagonalization gives 1.49 meV, about 9% above the quarter value. (A barrier of this height has a heavier mass, roughly 0.092 m₀; matching ψ and ψ′/m at the plane then gives 1.51 meV, about 10.5% above. A donor lying inside AlGaAs of this composition is commonly a deep DX centre, which the hydrogenic model does not describe.) The sign is as it must be: every function allowed by the hard wall is still allowed, and new ones are added, so the lowest level cannot rise.

*Confining field.* How large this change is depends on the field. At 10 kV/cm it exceeds every change computed above, while below about 2 kV/cm it is smaller than the effect of moving the donor 10 nm into the channel. A field F costs the wall state an energy eF⟨z⟩, which equals the whole binding energy at only 0.36 kV/cm. This does not free the electron. The field raises the lowest free level, the subband bottom, by more than it raises the donor level: at 0.36 kV/cm the two lie at 2.1 meV and −0.24 meV, so the binding has already grown to 2.3 meV. In a field of 10 kV/cm pressing the electron against the hard wall, the lowest subband starts at 19.4 meV and the donor level lies at 14.9 meV. The binding energy, now measured from the subband, is 4.5 meV, more than three times the quarter value. The field also holds the electron nearer the wall. For the subband without the donor, the virial theorem for a linear potential makes eF⟨z⟩ two thirds of the total energy, so ⟨z⟩ = (2/3)(19.4 meV)/(eF) = 13 nm, against 38 nm for the flat-band donor state.

**Beside a real channel**

The bulk value of 5.5 meV is close to the measured binding energy of shallow donors in GaAs, roughly 6 meV. The quarter value belongs to a cold, dilute, flat-band interface. At 4.2 K the thermal energy is 0.36 meV, below the binding energy. That alone does not keep dilute donors occupied, because the band offers many states per donor. A simple mass-action estimate for 10⁹ donors per cm² feeding a 1 µm layer leaves about 58% of them ionized at 4.2 K if the bands are kept flat, and well under 1% at 1 K. The flat-band figure at 4.2 K is too high. That much ionized charge makes a field near 0.08 kV/cm at the wall and a drop of about 4 meV across the layer, far more than the thermal energy, so the free electrons gather near the wall. Including this band bending in mean field lowers the ionized fraction to roughly 30%. At 300 K the thermal energy is 25.9 meV, about 19 times the binding energy, so an isolated donor of this kind would be ionized and would matter as a charged scatterer. Neighbouring states also overlap early: the donor spacing equals 2⟨r⟩ at a sheet density of 9.6 × 10⁹ cm⁻², so the single-donor picture needs a density well below that. In a channel full of electrons, the electrons also screen the donor, an effect I have not sized here.

The isotropic mass is a good assumption at the conduction-band minimum of GaAs. In Si and Ge the mass depends on direction, φ no longer solves the equation, and the factor of one quarter should not be carried over unchanged. The numerical output below lists the main values used here.

Table of computed values

```
SCALED RESULTS (energies in Ry*, lengths in a*)
bulk level, diagonalization      -1.0018 Ry*
wall level, diagonalization      -0.2500 Ry*
ratio wall/bulk, diagonalization 0.2496
half-space norm of z exp(-r/2)   16.0000 pi a*^5
mean 1/r in wall state           0.2500 1/a*
mean 1/z in wall state           0.3750 1/a*
mean r in wall state             5.0000 a*
mean z in wall state             3.7500 a*
potential energy, wall state     -0.5000 Ry*
kinetic energy, wall state       0.2500 Ry*
EXAMPLE INPUTS (rough GaAs/AlGaAs values)
effective mass                   0.067 m0
permittivity channel, barrier    12.9, 12.0 (relative)
barrier height                   0.24 eV
EXAMPLE RESULTS
effective Bohr radius a*         10.19 nm
bulk binding energy Ry*          5.478 meV
binding energy on the wall       1.369 meV
binding energy on the wall       2.194e-22 J
mean distance from wall          38.2 nm
mean distance from donor         50.9 nm
NEGLECTED EFFECTS, ONE AT A TIME
image strength Q                 0.0361
first-order image level shift    -0.062 meV
binding with image charges       1.43 meV
decay length in finite barrier   1.54 nm
binding with finite barrier      1.49 meV
binding, donor  2.0 nm from wall  1.53 meV
binding, donor 10.0 nm from wall  3.33 meV
confining field                  10.0 kV/cm
subband bottom in that field     19.4 meV
donor level in that field        14.9 meV
binding below subband in field   4.5 meV
field with e F <z> = Ry*/4       0.36 kV/cm
thermal energy at 4.2 K          0.36 meV
thermal energy at 300 K          25.9 meV
sheet density, spacing = 2<r>    9.6e+09 cm^-2
```
